# Gas conduction and near-field radiation across a 100 nm air gap

**Q:** I am designing a gallium oxide power chip that faces a second Ga2O3 surface across 100 nm of air at atmospheric pressure. Ga2O3 is a polar oxide, so its surfaces carry phonon polaritons, and these make near-field radiation far stronger than blackbody radiation. So radiation must dominate the cooling across the gap.

**A:** Your premise is sound, but your conclusion compares radiation with radiation. The competitor here is the air. Let us work out both coefficients $h=q/\Delta T$, where $q$ is the heat flux and $\Delta T$ the small temperature difference between the two facing surfaces, near 300 K. I take the surfaces to be smooth and parallel, with no spacers or contacts.

**Q:** Air is an insulator. What can it carry?

**A:** Start with molecules that cross without colliding. In a gas of density $n$ and molecular mass $m$, the number striking a wall per area and time is

$$J=n\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}dv=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}},$$

since the integral is $k_BT/m$ and $p=nk_BT$. Fast molecules cross more often, so the mean energy of the normal motion must be weighted by $v$:

$$\frac m2\,\frac{\int_0^\infty v^3e^{-mv^2/2k_BT}dv}{\int_0^\infty v\,e^{-mv^2/2k_BT}dv}=\frac m2\,\frac{2(k_BT/m)^2}{k_BT/m}=k_BT.$$

The two transverse directions add $k_BT$ together, and the rotation of a diatomic molecule adds another $k_BT$; vibration is taken as frozen. Each crossing therefore carries $3k_BT$. In the steady state equal numbers cross both ways, so $q=3k_BJ(T_1-T_2)$ and

$$h_{\rm fm}=\frac{3k_Bp}{\sqrt{2\pi mk_BT}}.$$

A small change in the common value of $J$ caused by $\Delta T$ would affect $q$ only at second order. At 760 Torr, with 29 g/mol, this is $1.186\times10^5$ W/(m² K).

**Q:** That assumes every molecule takes up the wall temperature.

**A:** Yes. Suppose a fraction $\alpha$ does so and the rest reflect with their energy unchanged. Let $e_1,e_2$ be the mean energies per molecule in the streams leaving walls 1 and 2, and $E_i=3k_BT_i$. Then

$$e_1=(1-\alpha)e_2+\alpha E_1,\qquad e_2=(1-\alpha)e_1+\alpha E_2.$$

Subtracting gives $(2-\alpha)(e_1-e_2)=\alpha(E_1-E_2)$, so $h_{\rm fm}$ is multiplied by $\alpha/(2-\alpha)$.

**Q:** And collisions? Why not use conductivity divided by gap?

**A:** With $k_{\rm air}=0.026$ W/(m K), that gives $2.6\times10^5$ W/(m² K), more than the collisionless molecules can deliver. The two expressions are equal at $d=k_{\rm air}/h_{\rm fm}=219$ nm, and your gap is shorter. Adding the two resistances,

$$\frac1{h_{\rm gas}}=\frac{2-\alpha}{\alpha h_{\rm fm}}+\frac d{k_{\rm air}},$$

has the right limits for thin and dense gas. For $\alpha=1$,

$$h_{\rm gas}=\left(\frac1{1.186\times10^5}+\frac1{2.600\times10^5}\right)^{-1}=8.14\times10^4\ \text{W/(m² K)}.$$

Between the limits the sum is an interpolation. A numerical solution of a kinetic equation, in which collisions relax the molecules towards local equilibrium at a rate set by $k_{\rm air}$, gives $7.58\times10^4$ W/(m² K). The last digit depends on the collision model: one with the Prandtl number of air, about 0.7, lowers the value by about 1 %. The interpolation is about 7 to 9 % above these values, which does not matter for the comparison.

**Q:** Now the radiation. I know the blackbody value, $4\sigma T^3=6.12$ W/(m² K). How do you include waves that decay in the gap?

**A:** Treat each wave as a circuit. Fix the frequency $\omega$, the wavevector $k$ along the surface and the polarization, with time factor $e^{-i\omega t}$. The solid has a local, isotropic permittivity $\varepsilon=\varepsilon'+i\varepsilon''$ and is thick enough to be a half-space. Put $k_0=\omega/c$ and $k_m=\sqrt{\varepsilon k_0^2-k^2}$ with ${\rm Im}\,k_m>0$. The ratio of tangential electric to magnetic field is an impedance:

$$Z_s=\frac{\omega\mu_0}{k_m},\qquad Z_p=\frac{k_m}{\omega\varepsilon_0\varepsilon}.$$

The lossy solid has conductivity $\omega\varepsilon_0\varepsilon''$, and therefore Johnson current noise of strength $4\Theta\,\omega\varepsilon_0\varepsilon''$ per unit frequency, where $\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$. Zero-point terms cancel between the bodies.

Hold the magnetic field at the surface at zero, the equivalent of an open circuit. For $s$ waves, a current sheet $j$ at depth $y$ sends a field $Z_sj/2$ each way, and reflection at the open surface doubles it to $Z_sj\,e^{ik_my}$. Summing the squares over depth gives

$$4\Theta|Z_s|^2\frac{\omega\varepsilon_0\varepsilon''}{2\,{\rm Im}\,k_m}=4\Theta|Z_s|^2\frac{{\rm Re}\,k_m}{\omega\mu_0}=4\Theta\,{\rm Re}\,Z_s,$$

because the imaginary part of $k_m^2$ is $2\,{\rm Re}\,k_m\,{\rm Im}\,k_m=\varepsilon''k_0^2$.

**Q:** Does the same hold for $p$ waves, which carry the polariton?

**A:** It does, with one more source. By Maxwell's equations a current $j_z$ normal to the surface makes the tangential electric field jump by $kj_z/(\omega\varepsilon_0\varepsilon)$, like a voltage source in series. The factor $|Z_s|^2$ becomes $(|k_m|^2+k^2)/|\omega\varepsilon_0\varepsilon|^2$. Write $k_m=a+ib$, so $2ab=\varepsilon''k_0^2$ and $a^2-b^2=\varepsilon'k_0^2-k^2$. Then

$$2b\,{\rm Re}(k_m\varepsilon^*)=2ab\,\varepsilon'+2b^2\varepsilon''=\varepsilon''(\varepsilon'k_0^2+2b^2)=\varepsilon''(a^2+b^2+k^2).$$

Dividing by $2b\,\omega\varepsilon_0|\varepsilon|^2$ turns the left side into ${\rm Re}\,Z_p$ and the right side into the summed noise over $4\Theta$. The surface noise is again $4\Theta\,{\rm Re}\,Z$.

**Q:** How much of it reaches the other body?

**A:** The gap is lossless: it adds no noise and leaves the available power, $\Theta$ per unit frequency, unchanged. Seen across it, body 1 is a source of impedance $Z_1'$ with noise $4\Theta\,{\rm Re}\,Z_1'$. The load $Z_2$ receives $\Theta\tau\,d\omega/2\pi$, with

$$\tau=\frac{4\,{\rm Re}Z_1'\,{\rm Re}Z_2}{|Z_1'+Z_2|^2}\le1,$$

since $|Z_1'+Z_2|^2\ge({\rm Re}Z_1'+{\rm Re}Z_2)^2\ge4\,{\rm Re}Z_1'\,{\rm Re}Z_2$.

For identical bodies let $r=(Z-Z_g)/(Z+Z_g)$, where $Z_g$ is the impedance with $\varepsilon=1$ and wavenumber $k_z=\sqrt{k_0^2-k^2}$. Crossing the gap changes $r$ to $\rho=re^{2ik_zd}$. Thus $Z_2=Z_g(1+r)/(1-r)$, $Z_1'=Z_g(1+\rho)/(1-\rho)$, and

$$Z_1'+Z_2=\frac{2Z_g(1-r\rho)}{(1-r)(1-\rho)}.$$

Use $(1+r)(1-r^*)=1-|r|^2+2i\,{\rm Im}\,r$. For $k<k_0$, $Z_g$ is real and ${\rm Re}Z_2=Z_g(1-|r|^2)/|1-r|^2$. For $k>k_0$, $k_z=i\kappa$, $Z_g=iX$ and ${\rm Re}Z_2=-2X\,{\rm Im}\,r/|1-r|^2$. The same forms hold for $Z_1'$ with $\rho$, so

$$\tau_{\rm prop}=\frac{(1-|r|^2)^2}{|1-r^2e^{2ik_zd}|^2},\qquad \tau_{\rm evan}=\frac{4({\rm Im}\,r)^2e^{-2\kappa d}}{|1-r^2e^{-2\kappa d}|^2}.$$

Counting wavevectors per area, $d^2k/(2\pi)^2\to k\,dk/2\pi$, gives

$$h_{\rm rad}=\int_0^\infty\frac{d\omega}{2\pi}\frac{\partial\Theta}{\partial T}\sum_{s,p}\int_0^\infty\frac{k\,dk}{2\pi}\,\tau.$$

If $r=0$, then $\tau=1$ for $k<k_0$ and zero beyond. The inner sum is $k_0^2/2\pi$, and the frequency integral returns $4\sigma T^3$.

**Q:** Where does the polariton enter?

**A:** At large $k$, $k_m\approx ik$ and $\kappa\approx k$, so for $p$ waves $r\to(1-\varepsilon)/(1+\varepsilon)$, which is resonant at $\varepsilon=-1$. I replace the many phonon modes of Ga2O3 by one oscillator at photon energy $E=\hbar\omega$:

$$\varepsilon=\varepsilon_\infty+\frac{(\varepsilon_0^{\rm st}-\varepsilon_\infty)E_{\rm TO}^2}{E_{\rm TO}^2-E^2-i\gamma E}.$$

Rough values are $E_{\rm TO}=60$ meV, $\gamma=1$ meV, $\varepsilon_\infty=3.6$ and static permittivity $\varepsilon_0^{\rm st}=10$. Neglecting $\gamma$, $\varepsilon=-1$ means $(\varepsilon_\infty+1)(E^2-E_{\rm TO}^2)=(\varepsilon_0^{\rm st}-\varepsilon_\infty)E_{\rm TO}^2$, hence

$$E_{\rm sp}=E_{\rm TO}\sqrt{\frac{\varepsilon_0^{\rm st}+1}{\varepsilon_\infty+1}}=60\sqrt{\frac{11}{4.6}}=92.8\ \text{meV}.$$

The computed spectrum at 100 nm peaks there too.

The gap dependence follows with $z=r^2e^{-2kd}$. Since ${\rm Im}[z/(1-z)]={\rm Im}\,z/|1-z|^2$ and ${\rm Im}\,z=2\,{\rm Re}\,r\,{\rm Im}\,r\,e^{-2kd}$, we have $\tau=(2\,{\rm Im}\,r/{\rm Re}\,r)\,{\rm Im}[z/(1-z)]$. Expand $z/(1-z)=\sum_{n\ge1}r^{2n}e^{-2nkd}$ and use $\int_0^\infty k\,e^{-2nkd}dk=1/(4n^2d^2)$:

$$\int_0^\infty\frac{k\,dk}{2\pi}\tau=\frac{{\rm Im}\,r\;{\rm Im\,Li_2}(r^2)}{4\pi d^2\,{\rm Re}\,r},\qquad {\rm Li_2}(u)=\sum_{n\ge1}\frac{u^n}{n^2},$$

with ${\rm Li_2}$ continued analytically where $|r|>1$. At small gaps, where these large-$k$ waves dominate, radiation therefore grows as $1/d^2$.

**Q:** So what is the radiative coefficient at 100 nm?

**A:** The full integral gives, in W/(m² K), 4.3 from propagating waves, 13.5 from evanescent $s$ waves and 347.7 from evanescent $p$ waves. The total is about 366, or 60 times the blackbody value. The $1/d^2$ law alone gives 342.

The gas carries $8.14\times10^4$, which is 223 times more. For a 10 K difference between the surfaces, the air carries 81 W/cm² and the radiation 0.37 W/cm².

**Q:** Perhaps your oscillator is a poor radiator. Could a better material close the gap?

**A:** Consider an extravagant one, with $\tau=1$ for both polarizations, at every frequency, up to $k=K/d$. The wavevector sum is $2\int_0^{K/d}k\,dk/2\pi=K^2/(2\pi d^2)$. With $x=\hbar\omega/k_BT$,

$$\int_0^\infty\frac{d\omega}{2\pi}\frac{\partial\Theta}{\partial T}=\frac{k_B^2T}{2\pi\hbar}\int_0^\infty\frac{x^2e^x}{(e^x-1)^2}dx=\frac{k_B^2T}{2\pi\hbar}\,\frac{\pi^2}{3},$$

so

$$h=\frac{K^2k_B^2T}{12\hbar d^2}=4.52\times10^3\,K^2\ \text{W/(m² K)}.$$

Matching the gas needs $K=\sqrt{8.14\times10^4/4.52\times10^3}=4.24$. This is no strict bound, because larger $k$ can contribute; in the model 4.4 % of the radiation lies beyond that $K$. It does show the scale of the task: without help from larger $k$, matching the gas takes full transmission over the whole thermal spectrum, far into the evanescent range, whereas a polariton supplies a narrow resonance.

More modestly, I tried the twelve combinations of $E_{\rm TO}=20,40,60,80$ meV with $\gamma=1,3,6$ meV, holding both permittivity limits fixed. The largest of these values was 592 W/(m² K), at 40 and 3 meV, and the gas still carries 138 times more. This is no ceiling for other materials, because the permittivity limits were fixed and free carriers were left out. Carriers near $5\times10^{18}$ cm⁻³ added to the 60 meV oscillator give roughly 630 W/(m² K), and a tuned free-carrier medium with $\varepsilon_\infty=1$ gives about 2300 W/(m² K), still some 35 times below the gas.

**Q:** When would my intuition be right?

**A:** Remove the air. At low pressure collisions in the gap hardly matter and $h_{\rm gas}\propto p$. At 100 nm and $\alpha=1$ the two coefficients are equal at about 2.3 Torr, since $1.186\times10^5\times2.347/760\approx366$ W/(m² K). Well below that pressure, radiation wins.

The other route is a smaller gap. The gas coefficient levels off at $h_{\rm fm}$ while radiation grows as $1/d^2$. At 1 atm the formulas cross near 5.4 nm, but this is an extrapolation: at a few nanometres a local permittivity and perfectly flat surfaces become doubtful.

**Q:** How far can I trust the factor of 223 for a real chip?

**A:** Trust the conclusion that the air dominates, rather than the number itself. Real Ga2O3 is anisotropic with many phonon modes, and a conducting chip also has free carriers, which the oscillator leaves out, so the radiative value is a model estimate. Full accommodation favours the gas: $\alpha=0.5$ lowers it to $3.43\times10^4$ W/(m² K), 94 times the radiation, and equality would need $\alpha\approx0.006$. With both surfaces at 500 K and the material parameters and $k_{\rm air}$ held fixed, the ratio is 96. Such reductions compound: $\alpha=0.5$ and 500 K together leave a ratio of $2.74\times10^4/706\approx39$.

The assumption most likely to mislead your design is that the whole temperature difference falls across the gap. The air film has a resistance of 12.3 mm² K/W. A 300 µm substrate with a rough conductivity of 15 W/(m K), crossed by the same heat, has 20.0 mm² K/W, so the film takes 38 % of the combined drop. Neglecting any resistance in the second body, a 10 K total difference then drives about $0.38\times81\approx31$ W/cm² through the air. Radiation alone, with a gap resistance of $1/366$ m² K/W, or about 2700 mm² K/W, would hardly notice the substrate. The flux with air present is therefore roughly 85 times the flux with radiation alone, and the ratio is smaller if the second body adds resistance of its own. When both act across the same gap they share its temperature drop, so the ratio of what they carry stays at 223. If the chip's heat must cross the substrate to reach the gap, thinning the substrate is worth more than tuning its polaritons. If the heat is made at the face next to the gap, thinning does not help this path. The numerical output below lists the main values used here.

## Table of computed values

```
temperature: 300 K
gap: 100 nm
pressure: 760 Torr
air conductivity (rough input): 0.026 W/(m K)
air molar mass (rough input): 29 g/mol
phonon TO energy, damping (rough): 60, 1 meV
eps_inf, eps_static (rough): 3.6, 10.0
--- gas; all h in W/(m2 K)
h collisionless: 1.186e+05
h naive k_air/gap: 2.600e+05
length k_air/h_fm: 219 nm
h gas, resistance sum: 8.142e+04
h gas, kinetic equation: 7.585e+04
resistance sum minus kinetic: 7.4 %
h gas, alpha = 0.5: 3.430e+04
--- radiation; all h in W/(m2 K)
h blackbody 4 sigma T^3: 6.12
h blackbody from channel integral: 6.12
largest tau in random test: 1.0000
surface polariton energy, formula: 92.8 meV
spectral peak at 5 nm: 92.8 meV
spectral peak at 100 nm: 92.8 meV
h propagating: 4.30
h evanescent s: 13.53
h evanescent p: 347.72
h radiation total: 365.6
change on finer grid: -0.000 %
h radiation at 5 nm, full: 1.367e+05
h radiation at 5 nm, 1/d^2 law: 1.367e+05
h radiation at 100 nm, 1/d^2 law: 341.7
--- comparison
radiation / blackbody: 59.7
gas / radiation: 223
gas flux for 10 K: 81.4 W/cm2
radiative flux for 10 K: 0.3656 W/cm2
h, all channels open to k=1/gap: 4.519e+03 W/(m2 K)
K = k*gap needed to match gas: 4.24
model radiation beyond that K: 4.388 %
equal-transfer pressure at 100 nm: 2.347 Torr
equal-transfer gap at 1 atm: 5.4 nm
--- neglected effects
alpha for gas = radiation: 0.00616
best h in phonon scan: 591.9 W/(m2 K)
  at TO energy, damping: 40, 3 meV
gas / best of scan: 138
h radiation at 500 K: 706.0 W/(m2 K)
h gas at 500 K, k_air kept: 6.786e+04 W/(m2 K)
gas / radiation at 500 K: 96
substrate: 300 um, 15 W/(m K) (rough)
gas film resistance: 12.3 mm2 K/W
substrate resistance: 20.0 mm2 K/W
gas film share of total drop: 38 %
```
